# Computing the independent-particle polarizability with tetrahedra and a projected frequency mesh: verification in Python

```python
# Polarizability chi(z) = int_0^inf S(w)[1/(z-w) - 1/(z+w)] dw from linear tetrahedra (Hartree a.u.)
# S(w) = 2/(2pi)^3 int d^3k theta(mu-e_k) theta(e'_{k+q}-mu) m delta(w-D), D = e'-e, m = |matrix element|^2.
# S is expanded in hat functions (point-sampled or hat-projected weights W_j = int hat_j S) and
# transformed analytically. Under test: weights, kernels, f-sum rule M1 = int w S dw = n q^2/2.
import numpy as np, mpmath as mp
from itertools import permutations
from math import factorial
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import physical_constants
EV = physical_constants['Hartree energy in eV'][0]
pi = np.pi
PREF = 2/(2*pi)**3

def clip(T, c):  # part of each tetrahedron where the linear field in column c is negative
    n = (T[:, :, c] < 0).sum(1)
    out = [T[n == 4]]
    for k in (1, 2, 3):
        S = T[n == k]
        if len(S) == 0:
            continue
        S = np.take_along_axis(S, np.argsort(S[:, :, c], 1)[:, :, None], 1)
        cut = lambda i, j: S[:, i] + (S[:, i, c]/(S[:, i, c]-S[:, j, c]))[:, None]*(S[:, j]-S[:, i])
        if k == 1:
            out.append(np.stack([S[:, 0], cut(0, 1), cut(0, 2), cut(0, 3)], 1))
            continue
        if k == 2:
            p = [S[:, 0], cut(0, 2), cut(0, 3), S[:, 1], cut(1, 2), cut(1, 3)]
        else:
            p = [S[:, 0], S[:, 1], S[:, 2], cut(0, 3), cut(1, 3), cut(2, 3)]
        out += [np.stack(p[s:s+4], 1) for s in range(3)]  # prism -> three tetrahedra
    return np.concatenate(out)

def with_volume(T):
    e = T[:, 1:, :3] - T[:, :1, :3]
    V = np.abs(np.einsum('ij,ij->i', e[:, 0], np.cross(e[:, 1], e[:, 2])))/6
    return T[V > 1e-18], V[V > 1e-18]

def sort_D(D, m):
    o = np.argsort(D, 1)
    return np.take_along_axis(D, o, 1), np.take_along_axis(m, o, 1)

def density(p, w, D, m, V):  # int m delta(w-D) over a tetrahedron, D_p <= w <= D_{p+1}
    d = lambda i, j: D[:, i]-D[:, j]
    at = lambda i, j: m[:, i] + (w-D[:, i])/d(j, i)*(m[:, j]-m[:, i])
    if p == 0:
        return V*(w-D[:, 0])**2/(d(1, 0)*d(2, 0)*d(3, 0))*(at(0, 1)+at(0, 2)+at(0, 3))
    if p == 2:
        return V*(D[:, 3]-w)**2/(d(3, 0)*d(3, 1)*d(3, 2))*(at(0, 3)+at(1, 3)+at(2, 3))
    ga = (w-D[:, 0])*(D[:, 3]-w)/(d(2, 0)*d(3, 0)*d(3, 1))
    gb = (w-D[:, 1])*(D[:, 2]-w)/(d(2, 1)*d(3, 1)*d(2, 0))
    sh = at(0, 2)+at(1, 3)
    return V*(ga*(sh+at(0, 3)) + gb*(sh+at(1, 2)))

def expand(start, cnt):
    idx = np.repeat(np.arange(len(cnt)), cnt)
    return idx, start[idx] + np.arange(cnt.sum()) - np.repeat(np.cumsum(cnt)-cnt, cnt)

def sample(w, D, m, V):
    D, m = sort_D(D, m)
    S = np.zeros(len(w))
    for p in range(3):
        j0 = np.searchsorted(w, D[:, p])
        t, j = expand(j0, np.searchsorted(w, D[:, p+1]) - j0)
        S += np.bincount(j, density(p, w[j], D[t], m[t], V[t]), len(w))
    return S

first_moment = lambda D, m, V: V/20*(m.sum(1)*D.sum(1) + (m*D).sum(1))
GX, GW = np.polynomial.legendre.leggauss(3)

def project(w, D, m, V):
    D, m = sort_D(D, m)
    W = np.zeros(len(w))
    cell = lambda x: np.maximum(np.searchsorted(w, x, 'right')-1, 0)
    def deposit(i, m0, m1):
        h = w[i+1]-w[i]
        return np.bincount(i, (w[i+1]*m0-m1)/h, len(w)) + np.bincount(i+1, (m1-w[i]*m0)/h, len(w))
    one = cell(D[:, 0]) == cell(D[:, 3])
    W += deposit(cell(D[one, 0]), V[one]*m[one].mean(1), first_moment(D[one], m[one], V[one]))
    D, m, V = D[~one], m[~one], V[~one]
    for p in range(3):
        lo, hi = D[:, p], D[:, p+1]
        i0 = cell(lo)
        t, i = expand(i0, np.where(hi > lo, np.maximum(np.searchsorted(w, hi)-i0, 0), 0))
        a, b = np.maximum(lo[t], w[i]), np.minimum(hi[t], w[i+1])
        Dt, mt, Vt = D[t], m[t], V[t]
        m0, m1 = np.zeros(len(t)), np.zeros(len(t))
        for x, g in zip(GX, GW):
            y = a + (b-a)*(1+x)/2
            f = g*(b-a)/2*density(p, y, Dt, mt, Vt)
            m0 += f
            m1 += f*y
        W += deposit(i, m0, m1)
    return W

def Lfun(u):
    r = np.abs(u)
    return u*(np.log(np.where(r > 0, r, 1.0)) + 1j*np.arctan2(np.abs(u.imag), u.real))

def H(z, w, series=True):  # int hat_j(w')/(z-w') dw' for interior hats, Im z >= 0
    z = complex(z)
    hm, hp, u = w[1:-1]-w[:-2], w[2:]-w[1:-1], z-w[1:-1]
    res = Lfun(z-w[:-2])/hm - Lfun(u)*(1/hm+1/hp) + Lfun(z-w[2:])/hp
    far = (np.abs(u) > 8*np.maximum(hm, hp)) & series
    us = np.where(far, u, 1.0)
    ser = sum(((hp/us)**(k+1) - (-hm/us)**(k+1))/((k+1)*(k+2)) for k in range(19))
    return np.where(far, ser, res)

K = lambda z, w: H(z, w) + np.conj(H(-np.conj(complex(z)), w))
area = lambda w: (w[2:]-w[:-2])/2
centroid = lambda w: (w[2:]+w[1:-1]+w[:-2])/3
hatM1 = lambda S, w: np.sum(S*area(w)*centroid(w))

def build(kk, eps, epq):
    n = len(kk)-1
    base = np.indices((n, n, n)).reshape(3, -1).T
    out = []
    for pm in permutations(range(3)):
        off = np.vstack([np.zeros(3, int), np.cumsum(np.eye(3, dtype=int)[list(pm)], 0)])
        I = base[:, None, :] + off[None]
        ix = (I[..., 0], I[..., 1], I[..., 2])
        out.append(np.concatenate([kk[I], eps[ix][..., None], epq[ix][..., None]], -1))
    return np.concatenate(out)

def fit_mu(T, vol, target, lo, hi):
    E = np.sort(T[:, :, 3], 1)
    def filled(x):
        s = float((E[:, 3] <= x).sum())
        a, b, c, d = E[(E[:, 0] <= x) & (x < E[:, 1])].T
        s += np.sum((x-a)**3/((b-a)*(c-a)*(d-a)))
        a, b, c, d = E[(E[:, 1] <= x) & (x < E[:, 2])].T
        s += np.sum(((b-a)**2+3*(b-a)*(x-b)+3*(x-b)**2-(c-a+d-b)/((c-b)*(d-b))*(x-b)**3)/((c-a)*(d-a)))
        a, b, c, d = E[(E[:, 2] <= x) & (x < E[:, 3])].T
        return s + np.sum(1-(d-x)**3/((d-a)*(d-b)*(d-c)))
    mu = brentq(lambda x: PREF*vol*filled(x)-target, lo, hi, xtol=1e-15, rtol=1e-14)
    T[:, :, 3] -= mu
    T[:, :, 4] = mu - T[:, :, 4]
    return mu

# ---- single tetrahedra: finite differences and Monte Carlo
rng = np.random.default_rng(7)
wt = np.linspace(0, 1, 6)
for trial in range(8):
    T = np.hstack([rng.random((4, 3)), rng.normal(size=(4, 2)), 0.1+0.8*rng.random((4, 1)), rng.random((4, 1))])[None]
    T, V = with_volume(T)
    Ds = np.sort(T[0, :, 5])
    mid = Ds[:-1] + 0.37*np.diff(Ds)
    def below(x):
        U = T.copy(); U[:, :, 5] -= x
        U, v = with_volume(clip(U, 5))
        return np.sum(v*U[:, :, 6].mean(1))
    dx = 1e-4*np.diff(Ds).min()
    fd = np.array([(below(x+dx)-below(x-dx))/(2*dx) for x in mid])
    assert np.allclose(sample(mid, T[:, :, 5], T[:, :, 6], V), fd, rtol=1e-6, atol=1e-6*V[0])
    P = rng.dirichlet(np.ones(4), 100000) @ T[0]
    vals = ((P[:, 3] < 0) & (P[:, 4] < 0))[:, None]*P[:, 6:7]*np.maximum(1-np.abs(P[:, 5:6]-wt)/0.2, 0)
    U, v = with_volume(clip(clip(T, 3), 4))
    Wt = project(wt, U[:, :, 5], U[:, :, 6], v) if len(v) else np.zeros(6)
    assert np.all(np.abs(Wt/V[0]-vals.mean(0)) < 5*vals.std(0)/np.sqrt(len(P)) + 5e-5)

# ---- hat kernels against quadrature
mp.mp.dps = 30
def hat_quad(w, f):
    a, b, c = [mp.mpf(float(x)) for x in w]
    return complex(mp.quad(lambda x: (x-a)/(b-a)*f(x), [a, b]) + mp.quad(lambda x: (c-x)/(c-b)*f(x), [b, c]))
w3 = np.array([0.2, 0.35, 0.6])
for z in (0.3+0.08j, 0.1j, 0.05, 0.9, 3.0, 50j):
    ref = hat_quad(w3, lambda x: 1/(mp.mpc(z)-x) - 1/(mp.mpc(z)+x))
    assert abs(K(z, w3)[0]-ref) < 1e-11*abs(ref)
hat = lambda x: np.interp(x, w3, [0, 1, 0])
for x0 in (0.27, 0.35, 0.5):
    pv = quad(lambda x: (hat(x)-hat(x0))/(x0-x), 0.2, 0.6, points=sorted({x0, 0.35}), epsabs=1e-13)[0]
    pv += hat(x0)*np.log((x0-0.2)/(0.6-x0))
    assert abs(H(x0, w3)[0]-(pv-1j*pi*hat(x0))) < 1e-9
R = -w3*np.log(w3**2+0.01) - 0.2*np.arctan(w3/0.1)
assert abs((R[2]-R[1])/0.25-(R[1]-R[0])/0.15 - hat_quad(w3, lambda x: -2*x/(x*x+mp.mpf(1)/100))) < 1e-12
wf = np.array([1.0, 1.001, 1.002])
err = np.array([[abs(H(1j*v, wf, s)[0]/hat_quad(wf, lambda x: 1/(1j*mp.mpf(v)-x))-1) for s in (False, True)]
                for v in (90., 100., 110.)]).max(0)
assert err[0] > 1e-9 and err[1] < 1e-13
print(f"rel. error of H at |u|/h ~ 1e5: logarithms {err[0]:.1e}, series {err[1]:.1e}")

# ---- example A: electron gas
rs = 4.0; kF = (9*pi/4)**(1/3)/rs; n = kF**3/(3*pi**2); q = kF/2; N0 = kF/pi**2; M1 = n*q*q/2
hw = 0.004; w = hw*np.arange(41); wm, wp = q*kF-q*q/2, q*kF+q*q/2
P1 = np.poly1d([-1/q**2, 1, kF**2-q*q/4])/(4*pi**2*q); P2 = np.poly1d([-1/q**2, -1, kF**2-q*q/4])/(4*pi**2*q)
Sex = lambda x: np.maximum(P1(x), 0) - np.maximum(P2(x), 0)
def lindhard(z):
    psi = lambda x: x/2 + (1-x*x)/4*(np.log(x+1)-np.log(x-1))
    z = z + 1e-14j
    return N0*kF/q*(psi(z/(q*kF)-q/(2*kF)) - psi(z/(q*kF)+q/(2*kF)))
for z2, z in ((-0.0025, 0.05j), (0.04, 0.2)):
    ref = quad(lambda x: Sex(x)*2*x/(z2-x*x), 0, wp, points=[wm], epsabs=1e-14)[0]
    assert abs(lindhard(z)-ref) < 1e-10
Bern = {2: [1, -1, 1/6], 3: [1, -1.5, 0.5, 0], 4: [1, -2, 1, 0, -1/30]}
X = np.poly1d([1, 0])
kink = sum(-sg*(X*Pp).deriv(k-1)(c)*(-hw)**k*np.polyval(Bern[k], (c/hw) % 1)/factorial(k)
           for sg, Pp, c in ((1, P2, wm), (-1, P1, wp)) for k in (2, 3, 4))
trap = hatM1(Sex(w)[1:-1], w) - M1
assert abs(trap-kink) < 1e-11*M1

def gas(Nf, qq):
    h = kF/Nf; kk = h*np.arange(-Nf-1, Nf+2)
    perp = (kk[None, :, None]**2 + kk[None, None, :]**2)/2
    T = build(kk, kk[:, None, None]**2/2+perp, (kk[:, None, None]+qq)**2/2+perp)
    mu = fit_mu(T, h**3/6, n, 0.45*kF**2, 0.55*kF**2)
    T, V = with_volume(clip(clip(T[T[:, :, 4].min(1) < 0], 3), 4))
    D = qq*T[:, :, 0] + qq*qq/2
    return h, mu, D, np.ones_like(D), PREF*V
rms = []
for Nf in (8, 16):
    h, mu, D, m, V = gas(Nf, q)
    Sp = sample(w, D, m, V); dS = Sp - Sex(w)
    assert np.abs(dS).max() < 0.8*h*h/(4*pi**2*q)
    assert abs(first_moment(D, m, V).sum()/M1-1) < 1e-10
    rms.append(np.sqrt(np.mean(dS**2)))
assert rms[0] > 2*rms[1]
assert abs((mu-kF**2/2)/(h*h/4)-1) < 0.05
W = project(w, D, m, V)
assert W[-1] == 0 and Sp[-1] == 0
Sp, Sw = Sp[1:-1], W[1:-1]/area(w)
assert abs(hatM1(Sw, w)/M1-1) < 1e-10 and 1e-8 < abs(hatM1(Sp, w)/M1-1) < 3e-3
M3 = quad(lambda x: x**3*Sex(x), 0, wp, points=[wm], epsabs=1e-18)[0]
dM3 = np.sum(Sw*hw*(w[1:-1]**3 + w[1:-1]*hw**2/2)) - M3
assert abs(dM3/(hw*hw*M1)-1) < 0.15
qi = 0.47*kF; _, _, Di, mi, Vi = gas(8, qi)
inc = first_moment(Di, mi, Vi).sum()/(n*qi*qi/2)-1
assert 1e-9 < abs(inc) < 1e-2
print(f"A: rs={rs} bohr, kF={kF:.6f} 1/bohr, q={q:.6f} 1/bohr, n={n:.6e} 1/bohr^3")
print(f"A: N0={N0:.6f} 1/(Ha bohr^3), edges w-={wm:.6f} Ha, w+={wp:.6f} Ha")
print(f"A: hk={h:.6f} 1/bohr, hw={hw} Ha, nodes={len(w)}, clipped tetrahedra={len(V)}")
print(f"A: mu shift={mu-kF**2/2:.4e} Ha, hk^2/4={h*h/4:.4e} Ha")
print(f"A: rms error of S: hk=kF/8 {rms[0]:.2e}, kF/16 {rms[1]:.2e} 1/(Ha bohr^3)")
print(f"A: n q^2/2={M1:.6e} Ha/bohr^3")
print(f"A: rel. f-sum error: point {hatM1(Sp, w)/M1-1:.2e}, projected {hatM1(Sw, w)/M1-1:.1e}")
print(f"A: rel. f-sum error, exact S sampled {trap/M1:.4e}, kink formula {kink/M1:.4e}")
print(f"A: rel. f-sum error, q=0.47 kF off the kF/8 mesh {inc:.2e}")
print(f"A: M3={M3:.5e}, shift={dM3:.3e}, hw^2 M1={hw*hw*M1:.3e} Ha^3/bohr^3")
print("A: chi/N0 (dimensionless): z in Ha | point | projected | Lindhard")
for z in (0.0, 0.04, 0.115, 0.2, 0.02j, 0.1j, 0.5j):
    c = [Sp @ K(z, w)/N0, Sw @ K(z, w)/N0, lindhard(z)/N0]
    assert abs(c[0]-c[2]) < 5e-3 and abs(c[1]-c[2]) < 5e-3
    print(f"   {z} | " + " | ".join(f"{x.real:.5f}{x.imag:+.5f}i" for x in c))
assert abs(2500*(Sw @ K(50j, w)).real/(-n*q*q)-1) < 1e-4
root = lambda f: brentq(lambda x: 1-4*pi/q**2*f(x).real, 0.17, 0.4, xtol=1e-13)
pl = [root(lambda x: Sp @ K(x, w)), root(lambda x: Sw @ K(x, w)), root(lindhard)]
assert abs(pl[0]/pl[2]-1) < 2e-3 and abs(pl[1]/pl[2]-1) < 5e-4
print(f"A: sqrt(4 pi n)={np.sqrt(4*pi*n):.6f} Ha")
for lab, x in zip(("point", "projected", "Lindhard"), pl):
    print(f"A: RPA plasmon, {lab}: {x:.6f} Ha = {x*EV:.4f} eV")

# ---- example B: separable cosine lattice; q along x, so D and m depend on kx alone
a = 6.0; G = 2*pi/a; V0 = 0.1; qb = G/4; nb = 1/a**3; M1b = nb*qb*qb/2; Gm = G*np.arange(-5, 6)
def bands(k, lam=0.0):
    g = np.atleast_1d(k)[:, None] + Gm
    beta = np.exp(-g*g/2)
    Hm = V0*(np.eye(11, k=1)+np.eye(11, k=-1)) + np.eye(11)*(g*g/2)[:, None, :]
    return np.linalg.eigh(Hm + lam*beta[:, :, None]*beta[:, None, :])
def trans(k, qq, lam=0.0):
    e, c = bands(k, lam); e2, c2 = bands(k+qq, lam)
    return e, e2, e2-e[:, :1], np.einsum('kg,kgn->kn', c[:, :, 0], c2)**2
trk = [sum(np.sum(np.prod(trans(np.array([0.2]), s*qb, lam)[2:], 0)) for s in (1, -1))/qb**2 for lam in (0, -0.1)]
assert abs(trk[0]-1) < 1e-11 and abs(trk[1]-1) > 1e-3
gap = []
for N in (16, 32):
    kk = np.linspace(-G/2, G/2, N+1); e, e2, Dk, mk = trans(kk, qb)
    perp = e[None, :, None, 0] + e[None, None, :, 0]
    T = build(kk, e[:, None, None, 0]+perp, e2[:, None, None, 0]+perp)
    mub = fit_mu(T, (G/N)**3/6, nb, T[:, :, 3].min(), T[:, :, 3].max())
    assert mub < min(e[:, 1].min(), e2[:, 1].min()) + 2*e[:, 0].min()  # only the lowest band is occupied
    occ = clip(T, 3); del T
    regs = [with_volume(clip(occ, 4)), with_volume(occ)]
    share, exact, data = [], 0.0, []
    for b in range(11):
        U, v = regs[min(b, 1)]
        lin = lambda f: np.interp(U[:, :, 0], kk, f)  # tetrahedral interpolant of a function of kx
        Db, mb = lin(Dk[:, b]), lin(mk[:, b])
        share.append(first_moment(Db, mb, PREF*v).sum()/M1b)
        exact += np.sum(PREF*v*lin(Dk[:, b]*mk[:, b]).mean(1))/M1b
        if b < 5:
            data.append((Db, mb, PREF*v))
    assert abs(exact-1) < 1e-7
    gap.append(sum(share)-1)
assert 2.8 < gap[0]/gap[1] < 5.5
nw = int(np.log(Dk[:, :5].max()/0.02+1)/0.04) + 3
wb = 0.02*np.expm1(0.04*np.arange(nw+1))
Wb = sum(project(wb, *d) for d in data); Sbp = sum(sample(wb, *d) for d in data)[1:-1]
assert Wb[-1] == 0
Sraw = Wb[1:-1]/area(wb); Sb = Sraw*wb[1:-1]/centroid(wb); kept = sum(share[:5])
fs = [hatM1(S, wb)/M1b for S in (Sbp, Sraw, Sb)]
assert abs(fs[2]-kept) < 1e-11 and abs(fs[1]-kept) > 1e-4 and abs(fs[0]-kept) > 1e-6
ks = G*((np.arange(600)+0.5)/600-0.5); e, e2, Dr, mr = trans(ks, qb)
E2 = np.sort((e[:, None, 0]+e[None, :, 0]).ravel())
frac = lambda x: np.searchsorted(E2, x)/E2.size
mur = brentq(lambda x: frac(x-e[:, 0]).mean()-0.5, 3*e[:, 0].min(), 3*e[:, 0].max(), xtol=1e-10)
oc = np.repeat(frac(mur-e[:, 0])[:, None], 11, 1)
oc[:, 0] = np.maximum(oc[:, 0]-frac(mur-e2[:, 0]), 0)
assert abs(mub-mur) < 5e-4
print(f"B: a={a} bohr, V0={V0} Ha, G={G:.6f} 1/bohr, q={qb:.6f} 1/bohr, plane waves per axis={len(Gm)}")
print(f"B: n q^2/2={M1b:.6e} Ha/bohr^3, mu tetrahedra={mub:.5f} Ha, mu fine sum={mur:.5f} Ha")
print(f"B: closure sum/(q^2/2) at kx=0.2 1/bohr: local {trk[0]:.10f}, nonlocal (-0.1 Ha) {trk[1]:.5f}")
print("B: f-sum fraction on the finer k mesh (not converged to all digits), 1..5 final bands: " + " ".join(f"{x:.5f}" for x in np.cumsum(share)[:5]))
print(f"B: share of final bands 6..11: {sum(share[5:]):.1e}")
print(f"B: gap from separate m, D: 16^3 {gap[0]:.3e}, 32^3 {gap[1]:.3e}; with m*D linear {exact-1:.1e}")
print(f"B: mesh w_j=0.02(exp(0.04 j)-1) Ha, nodes={len(wb)}, top={wb[-1]:.3f} Ha")
print(f"B: f-sum fraction: point {fs[0]:.5f}, projected {fs[1]:.5f}, rescaled {fs[2]:.5f}")
print("B: chi(i nu) in 1/(Ha bohr^3): nu in Ha | point | rescaled | fine sum")
for nu in (0.01, 0.05, 0.2, 1.0):
    ref = 2/a**3*np.mean(np.sum(oc*mr*(-2*Dr)/(nu*nu+Dr*Dr), 1))
    c = [(Sbp @ K(1j*nu, wb)).real, (Sb @ K(1j*nu, wb)).real]
    assert abs(c[1]/ref-1) < 1e-2
    print(f"   {nu} | {c[0]:.5e} | {c[1]:.5e} | {ref:.5e}")
print("every check passed")
```

Output:

```
rel. error of H at |u|/h ~ 1e5: logarithms 2.0e-05, series 1.1e-16
A: rs=4.0 bohr, kF=0.479790 1/bohr, q=0.239895 1/bohr, n=3.730194e-03 1/bohr^3
A: N0=0.048613 1/(Ha bohr^3), edges w-=0.086324 Ha, w+=0.143874 Ha
A: hk=0.029987 1/bohr, hw=0.004 Ha, nodes=41, clipped tetrahedra=77888
A: mu shift=2.2479e-04 Ha, hk^2/4=2.2480e-04 Ha
A: rms error of S: hk=kF/8 2.01e-05, kF/16 3.44e-06 1/(Ha bohr^3)
A: n q^2/2=1.073354e-04 Ha/bohr^3
A: rel. f-sum error: point -8.08e-04, projected 2.2e-15
A: rel. f-sum error, exact S sampled -8.2464e-04, kink formula -8.2464e-04
A: rel. f-sum error, q=0.47 kF off the kF/8 mesh -6.63e-05
A: M3=9.42046e-07, shift=1.718e-09, hw^2 M1=1.717e-09 Ha^3/bohr^3
A: chi/N0 (dimensionless): z in Ha | point | projected | Lindhard
   0.0 | -0.97832+0.00000i | -0.97835+0.00000i | -0.97890-0.00000i
   0.04 | -0.84564-0.54596i | -0.84563-0.54593i | -0.84628-0.54589i
   0.115 | 0.54172-0.68903i | 0.54072-0.68863i | 0.54253-0.68925i
   0.2 | 0.14464+0.00000i | 0.14486+0.00000i | 0.14475-0.00000i
   0.02j | -0.73669+0.00000i | -0.73673+0.00000i | -0.73712-0.00000i
   0.1j | -0.24986+0.00000i | -0.24993+0.00000i | -0.25006+0.00000i
   0.5j | -0.01706+0.00000i | -0.01707+0.00000i | -0.01707+0.00000i
A: sqrt(4 pi n)=0.216506 Ha
A: RPA plasmon, point: 0.236796 Ha = 6.4436 eV
A: RPA plasmon, projected: 0.236917 Ha = 6.4468 eV
A: RPA plasmon, Lindhard: 0.236873 Ha = 6.4456 eV
B: a=6.0 bohr, V0=0.1 Ha, G=1.047198 1/bohr, q=0.261799 1/bohr, plane waves per axis=11
B: n q^2/2=1.586549e-04 Ha/bohr^3, mu tetrahedra=-0.02029 Ha, mu fine sum=-0.02030 Ha
B: closure sum/(q^2/2) at kx=0.2 1/bohr: local 1.0000000000, nonlocal (-0.1 Ha) 1.15051
B: f-sum fraction on the finer k mesh (not converged to all digits), 1..5 final bands: 0.27224 0.93639 0.99856 1.00107 1.00111
B: share of final bands 6..11: 4.8e-07
B: gap from separate m, D: 16^3 4.389e-03, 32^3 1.110e-03; with m*D linear 1.3e-15
B: mesh w_j=0.02(exp(0.04 j)-1) Ha, nodes=132, top=3.753 Ha
B: f-sum fraction: point 0.86495, projected 1.00175, rescaled 1.00111
B: chi(i nu) in 1/(Ha bohr^3): nu in Ha | point | rescaled | fine sum
   0.01 | -6.52616e-02 | -6.90009e-02 | -6.89386e-02
   0.05 | -2.25041e-02 | -2.45980e-02 | -2.46530e-02
   0.2 | -3.34463e-03 | -3.87223e-03 | -3.87965e-03
   1.0 | -2.50690e-04 | -2.91474e-04 | -2.91287e-04
every check passed
```
